# Does the Hubbard-Stratonovich channel matter at a saddle point?

**Question**

I want a mean-field theory of the repulsive Hubbard interaction \(U n_\uparrow n_\downarrow\) from a path integral. I can rewrite the interaction as a square of the charge, of \(S_z\), or of the full spin vector, and then introduce a Hubbard-Stratonovich (HS) field. Since each rewriting is an identity, I assumed the choice was immaterial: same partition function, hence same physics. But the saddle-point equations I get have different prefactors. Have I made an algebra mistake, or does the choice matter? If it matters, how can all the decouplings be exact?

**Answer**

The prefactors need not be a mistake. The complete integral over the fields is independent of the channel, but its value at one static field configuration is not. This is called the Fierz ambiguity. A two-site model shows it in closed form, with an exact solution for comparison.

### The identities

On one site let \(n=n_\uparrow+n_\downarrow\), \(m=n_\uparrow-n_\downarrow\), \(D=n_\uparrow n_\downarrow\), and \(\mathbf s=c^\dagger\boldsymbol\sigma c\), which is twice the spin. Because \(n_\sigma^2=n_\sigma\),

\[
n^2=n+2D,\qquad m^2=n-2D .
\]

The operator \(n-2D\) equals 1 on a singly occupied site and 0 on an empty or doubly occupied one. On single occupation \(\mathbf s\) acts as the Pauli matrices, so \(\mathbf s\cdot\mathbf s=3\); on the other two states \(\mathbf s\) gives zero. Hence \(\mathbf s\cdot\mathbf s=3(n-2D)\), and

\[
D=\frac{n^2-n}{2}=\frac{n-m^2}{2}=\frac n2-\frac{\mathbf s\cdot\mathbf s}{6}=\frac{n^2-m^2}{4}.
\]

I call these the charge, Ising, vector and mixed forms. The mixed form is the average of the first two; any other weights adding to one would also do.

### In what sense the decouplings are exact

Let \(x=U\Delta\tau\) for an imaginary-time step \(\Delta\tau\), and let \(\langle\cdot\rangle_\phi\) be an average over a Gaussian field of unit variance. For a Hermitian operator \(A\),

\[
\langle e^{k\phi A}\rangle_\phi=e^{k^2A^2/2}.
\]

With \(k=i\sqrt x,\ A=n\) in the first case and \(k=\sqrt x,\ A=m\) in the second,

\[
e^{xn/2}\langle e^{i\sqrt x\,\phi n}\rangle_\phi=e^{-x(n^2-n)/2}=e^{-xD},
\]
\[
e^{-xn/2}\langle e^{\sqrt x\,\phi m}\rangle_\phi=e^{-x(n-m^2)/2}=e^{-xD}.
\]

Both hold at any step size. The vector form needs more care, because the components of \(\mathbf s\) do not commute. On single occupation, with \(r=|\boldsymbol\phi|\),

\[
e^{k\boldsymbol\phi\cdot\boldsymbol\sigma}=\cosh kr+\frac{\boldsymbol\phi\cdot\boldsymbol\sigma}{r}\sinh kr .
\]

The second term averages to zero over directions. The first gives

\[
\sqrt{\tfrac2\pi}\int_0^\infty\! r^2e^{-r^2/2}\cosh kr\,dr
=\frac{d^2}{dk^2}e^{k^2/2}=(1+k^2)e^{k^2/2}.
\]

The required value is \(e^{x/2}\), since the linear factor \(e^{-xn/2}\) must then leave 1. The simple choice \(k^2=x/3\) gives

\[
\Big(1+\frac x3\Big)e^{x/6}=1+\frac x2+\frac{5x^2}{72}+\dots,
\]

while \(e^{x/2}=1+x/2+9x^2/72+\dots\). The error is \(-x^2/18\) per step, which vanishes in the continuous-time limit. Solving \((1+k^2)e^{k^2/2}=e^{x/2}\) for \(k\) instead makes the vector decoupling exact at every step size.

Fields at different sites and times are independent, so the average of the product of step operators is the product of their averages. All decouplings that are exact at each step therefore give the same \(Z\), apart from the Trotter error of splitting hopping from interaction. For two sites at \(\beta t=2\), \(U=4t\), \(\mu=U/2\), diagonalization gives \(\ln Z=10.1742\). With 256 steps the charge, Ising and corrected vector forms all give 10.1743. The simple vector form gives 10.1500, and 10.1620 with 512 steps: its error halves, as \(L\) steps of error proportional to \(1/L^2\) require.

### What a static saddle keeps

Write the interaction as \(\sum_a (C_a/2)O_a^2+\lambda N\), with \(N\) the total particle number. Completing the square,

\[
\phi O-\frac{\phi^2}{2C}=\frac C2O^2-\frac{(\phi-CO)^2}{2C},
\]

shows that a field of this normalization reproduces \(CO^2/2\) once integrated. For \(C<0\) the integral converges along real \(\phi\); for \(C>0\) it runs parallel to the imaginary axis. If \(\phi\) is constant in time and \(T\to0\), the weight is \(e^{-\beta V}\) with

\[
V(\phi)=E_0\Big[K+\lambda N+\sum_a\phi_aO_a\Big]-\sum_a\frac{\phi_a^2}{2C_a},
\]

where \(K\) is the hopping and \(E_0[\cdot]\) the ground-state energy. Since \(\partial E_0/\partial\phi_a=\langle O_a\rangle\), the saddle has \(\phi_a=C_a\langle O_a\rangle\). The field term contributes \(C_a\langle O_a\rangle^2\), the last term removes half of it, and

\[
E_{\rm saddle}=\langle K\rangle+\lambda N+\sum_a\frac{C_a}{2}\langle O_a\rangle^2 .
\]

The true energy of the same state contains \(\langle O_a^2\rangle\) instead, so

\[
E_{\rm saddle}=\langle H\rangle-\sum_a\frac{C_a}{2}\big(\langle O_a^2\rangle-\langle O_a\rangle^2\big).
\]

This is where the channels part. The identities relate squares of operators; the saddle replaces them by squares of averages, which obey no such identities.

### The dimer: four different answers

Take two sites, hopping \(-t\), and two electrons. Let the moments be \(\langle m_1\rangle=-\langle m_2\rangle=M\), with one electron per site on average. A spin-up electron then has probabilities \((1\pm M)/2\) on the two sites, and its hopping energy is \(-2t\sqrt{(1+M)(1-M)/4}=-t\sqrt{1-M^2}\). Spin down contributes the same, so

\[
E(M)=E_c-2t\sqrt{1-M^2}-gM^2 .
\]

The constants follow from summing \((C/2)\langle O\rangle^2\) over two sites and adding \(2\lambda\):

- Charge: \(C=U\), \(\lambda=-U/2\), so \(E_c=U-U=0\) and \(g=0\).
- Ising: \(C=-U\), \(\lambda=U/2\), so \(E_c=U\) and \(g=U\).
- Vector: \(C=-U/3\), \(\lambda=U/2\), so \(E_c=U\) and \(g=U/3\).
- Mixed: \(C=\pm U/2\), \(\lambda=0\), so \(E_c=U/2\) and \(g=U/2\).

This expression was derived as the value at a saddle, but it also locates the saddles. Varying \(\langle K\rangle+\sum_a(C_a/2)\langle O_a\rangle^2\) with respect to the state gives \(\delta\langle K\rangle+\sum_aC_a\langle O_a\rangle\,\delta\langle O_a\rangle\). This vanishes when the state is the ground state of \(K+\sum_a\phi_aO_a\) with \(\phi_a=C_a\langle O_a\rangle\), which is the saddle condition. Stationarity in \(M\) therefore requires

\[
\frac{dE}{dM}=2M\Big(\frac{t}{\sqrt{1-M^2}}-g\Big)=0 .
\]

For \(g\le t\) this leaves \(M=0\) and \(E=E_c-2t\). For \(g>t\) there is also \(\sqrt{1-M^2}=t/g\), with

\[
M=\sqrt{1-\frac{t^2}{g^2}},\qquad E=E_c-\frac{2t^2}{g}-g+\frac{t^2}{g}=E_c-g-\frac{t^2}{g}.
\]

This is lower than the \(M=0\) saddle by \((g-t)^2/g\). The moment thus appears at \(U=t\) in the Ising channel, \(2t\) in the mixed one and \(3t\) in the vector one. The charge channel has no field that could produce it.

The exact ground state lies in the space of the covalent singlet, with energy 0, and the symmetric doubly occupied state, with energy \(U\), coupled by \(-2t\):

\[
E_{\rm exact}=\frac{U-\sqrt{U^2+16t^2}}{2}.
\]

It is a nondegenerate singlet, so its site moment is zero at every finite \(U>0\). At \(U=1.5t\) the Ising saddle has \(M=0.745\) while the other three have none. At \(U=4t\):

| channel | \(E/t\) | \(M\) |
|---|---|---|
| charge | −2.000 | 0 |
| Ising | −0.250 | 0.968 |
| vector | 1.917 | 0.661 |
| mixed | −0.500 | 0.866 |
| exact | −0.828 | 0 |

For the vector row, \(g=4t/3\), so \(E/t=4-1.333-0.750=1.917\). A numerical search over all site fields of the charge, Ising and vector channels, not just staggered ones, returns these as the best saddles. They are not the only ones. For \(g>t\) the Ising and vector channels also have a saddle with a uniform field and both spins parallel, where \(\langle K\rangle=0\) and \(E=E_c-g\), which lies \(t^2/g\) above the staggered saddle. At \(U=4t\) it has \(E=0\) in the Ising channel, where it is a local minimum, and \(E=8t/3\) in the vector channel, where it is unstable.

### Reading the differences

The mixed saddle is unrestricted Hartree-Fock. In a Slater determinant whose orbitals have definite spin, \(\langle D\rangle=\langle n_\uparrow\rangle\langle n_\downarrow\rangle=(\langle n\rangle^2-\langle m\rangle^2)/4\), so the saddle energy equals \(\langle H\rangle\) and is variational.

In the Ising and vector channels every \(C\) is negative, so the omitted variance puts \(E_{\rm saddle}\) above \(\langle H\rangle\), which is itself above the exact energy. They are upper bounds, but poorer ones than \(\langle H\rangle\) in the same state. In the charge channel the sign is reversed, and here \(-2t\) lies below the exact energy for every \(U>0\).

At \(U=4t\) the size of the omission can be found by hand. With \(\langle D\rangle=(1-M^2)/4\) per site, the Ising variance is \(1-2\langle D\rangle-M^2=(1-M^2)/2=1/32\). Two sites with weight \(U/2=2t\) give \(0.125t\), which takes \(\langle H\rangle=-0.375t\) to \(-0.250t\). For the vector the variance is \(3(1+M^2)/2-M^2=(3+M^2)/2\), and two sites with weight \(U/6\) give \(U(3+M^2)/6=2.292t\).

The vector state also has \(\langle H\rangle=-0.375t\). This follows from \(\langle H\rangle=-2ty+Uy^2/2\) with \(y=\sqrt{1-M^2}\), a parabola with its minimum at the Hartree-Fock value \(y=2t/U\). For \(U>3t\) the Ising value \(t/U\) and the vector value \(3t/U\) lie equally far on either side. One channel over-polarizes and the other under-polarizes.

The limit \(U\gg t\) separates the channels further. The exact energy tends to \(-4t^2/U\), the mixed one is \(-2t^2/U\), and the Ising one is \(-t^2/U\). The vector energy is \(2U/3-3t^2/U\), which grows with \(U\). A fully polarized site has \(\langle\mathbf s\cdot\mathbf s\rangle=3\) but \(|\langle\mathbf s\rangle|^2=1\), so the saddle assigns it \(U/2-U/6=U/3\) instead of zero. Keeping spin-rotation symmetry manifest has not made this saddle accurate.

### How fluctuations repair the disagreement

Expand about the \(M=0\) saddle in time-dependent fields. The quadratic action has kernel \(-C^{-1}-\chi(i\omega)\), where \(\chi\) is the response of the noninteracting dimer. Dividing by the bare Gaussian kernel \(-C^{-1}\) gives the energy correction

\[
\Delta E=\frac12\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\ln\det[1+C\chi(i\omega)].
\]

The even combination \((O_1+O_2)/\sqrt2\) is a conserved total charge or spin and causes no transitions. The odd combination \((O_1-O_2)/\sqrt2\) moves one electron from the bonding to the antibonding orbital, at energy \(2t\). Its mean square is 1: each spin contributes \((n_{1\sigma}-n_{2\sigma})^2=1\), cross terms average to zero, and the sum is halved. Spin rotation gives the same for \(s_x\) and \(s_y\). Therefore

\[
\chi=\frac{4t}{\omega^2+4t^2},\qquad 1+C\chi=\frac{\omega^2+\Omega^2}{\omega^2+4t^2},\qquad \Omega^2=4t^2+4tC .
\]

The integral of the logarithm over \(d\omega/2\pi\) is \(\Omega-2t\), because its derivative with respect to \(\Omega\) is \(\int (d\omega/2\pi)\,2\Omega/(\omega^2+\Omega^2)=1\). Each field component thus adds

\[
\tfrac12(\Omega-2t)=\sqrt{t^2+tC}-t=\frac C2-\frac{C^2}{8t}+\dots
\]

Different components do not mix, by spin symmetry. Adding these terms to \(E_c-2t\) gives

\[
\begin{aligned}
\text{charge:}\quad & -2t+\tfrac U2-\tfrac{U^2}{8t}+\dots\\
\text{Ising:}\quad & -2t+U-\tfrac U2-\tfrac{U^2}{8t}+\dots\\
\text{vector:}\quad & -2t+U-3\cdot\tfrac U6-3\cdot\tfrac{U^2}{72t}+\dots\\
\text{mixed:}\quad & -2t+\tfrac U2+\tfrac U4-\tfrac U4-2\cdot\tfrac{U^2}{32t}+\dots
\end{aligned}
\]

All four now agree at order \(U\), with the exact coefficient \(1/2\). At order \(U^2/t\) they still differ: \(-1/8\), \(-1/8\), \(-1/24\) and \(-1/16\). Expanding \(E_{\rm exact}\) gives \(-1/16\), so the mixed form is right to this order.

For the charge, Ising and mixed forms, which have no spin-flip fields, the reason can be seen in the basis \((n_\uparrow,n_\downarrow)\), where \(\chi\) is diagonal. The second-order term of \(\ln\det\) is then proportional to the sum of the squared entries of the coupling matrix. The charge and Ising matrices have four entries of magnitude \(U\), the mixed one only the two that join opposite spins. The same-spin entries double the result, although \(D\) contains no same-spin interaction; the exchange terms that would cancel them are beyond this Gaussian order.

At \(U=0.5t\) the bare saddle energies run from \(-2.000t\) to \(-1.500t\). With fluctuations they run from \(-1.793t\) to \(-1.761t\), around the exact \(-1.766t\). The Ising value, \(-1.793t\), is now below the exact energy, so the upper bound of the bare saddle is lost. The expansion also has a limited range: \(\Omega\) vanishes at \(C=-t\), which is \(U=t\), \(2t\) and \(3t\) for the Ising, mixed and vector channels, the same thresholds as before.

### Checking your own prefactors

First check the linear terms. With Grassmann fields the exponentials are normal ordered, and for the charge field

\[
\langle(1+k\phi n_\uparrow)(1+k\phi n_\downarrow)\rangle_\phi=1+k^2D=1-xD\qquad(k=i\sqrt x),
\]

which is already correct to first order in \(x\) without the factor \(e^{xn/2}\). The Ising case works the same way with \((1+k\phi n_\uparrow)(1-k\phi n_\downarrow)\) and \(k=\sqrt x\). Dropping \(\lambda N\) raises the dimer's charge saddle energy by \(U\) and lowers the Ising one by \(U\). At fixed particle number the moments do not change, but the bounds above apply to the operator form with its linear terms.

Then compare the coefficient of \(M\) in your effective field. The values \(U\), \(U/3\) and \(U/2\) belong to the Ising, vector and mixed channels, and a difference of this kind is not an algebra error. If you intend to stop at the saddle, the channel is part of the approximation and needs a physical reason. Agreement with Hartree-Fock is one, and it selects the mixed form here. It does not tie you to the \(z\) axis: \((\mathbf e\cdot\mathbf s)^2=m^2\) for any unit vector \(\mathbf e\), so the staggered moment may point in any direction with the same coupling \(U/2\), provided both sites use the same axis. In a determinant \(\langle D\rangle=(\langle n\rangle^2-|\langle\mathbf s\rangle|^2)/4\), so the saddle energy equals \(\langle H\rangle\) only when the moment on each site lies along that site's \(\mathbf e\).

Even then, a nonzero \(M\) is a property of the saddle. In the dimer the nonzero \(\langle m_i\rangle\) is an artefact of the truncation, since the exact state has no site moment. What the staggered saddle imitates is the antiparallel correlation of the exact singlet, in which \(m_2=-m_1\) and \(-\langle m_1m_2\rangle=1-dE_{\rm exact}/dU=\tfrac12+U/(2\sqrt{U^2+16t^2})\). This is 0.854 at \(U=4t\), against \(M^2=0.750\) in the mixed saddle. The numerical output below lists the energies and moments at \(U/t=0.5\), 1.5, 2.5 and 4.

## Calculated quantities

```
Energies in t; E and ln Z refer to the whole dimer
simple vector step, U*dtau=1, n=1: 0.95538 (exact 1)
ln Z at beta*t=2, U/t=4, mu=U/2:
  exact diagonalization 10.17420
  charge, 256 steps: 10.17427
  Ising, 256 steps: 10.17427
  vector, 256 steps: 10.17427
  simple vector, 256 steps: 10.14997
  simple vector, 512 steps: 10.16202
Threshold U/t for a staggered moment:
  Ising: 1.000
  mixed: 2.000
  vector: 3.000
Saddle energy E/t and site moment M = |<s>|:
 U/t = 0.5
  charge: E = -2.0000, M = 0.0000
  Ising: E = -1.5000, M = 0.0000
  vector: E = -1.5000, M = 0.0000
  mixed (HF): E = -1.7500, M = 0.0000
  exact: E = -1.7656, M = 0 by symmetry
 U/t = 1.5
  charge: E = -2.0000, M = 0.0000
  Ising: E = -0.6667, M = 0.7454
  vector: E = -0.5000, M = 0.0000
  mixed (HF): E = -1.2500, M = 0.0000
  exact: E = -1.3860, M = 0 by symmetry
 U/t = 2.5
  charge: E = -2.0000, M = 0.0000
  Ising: E = -0.4000, M = 0.9165
  vector: E = 0.5000, M = 0.0000
  mixed (HF): E = -0.8000, M = 0.6000
  exact: E = -1.1085, M = 0 by symmetry
 U/t = 4
  charge: E = -2.0000, M = 0.0000
  Ising: E = -0.2500, M = 0.9682
  vector: E = 1.9167, M = 0.6614
  mixed (HF): E = -0.5000, M = 0.8660
  exact: E = -0.8284, M = 0 by symmetry
At U/t = 4: <H>/t in saddle state, and (E-<H>)/t:
  charge: 0.0000, -2.0000
  Ising: -0.3750, +0.1250
  vector: -0.3750, +2.2917
Saddle + Gaussian: E/t at U/t = 0.5; c1, c2 of U, U^2/t:
  charge: E = -1.77526, c1 = 0.500, c2 = -0.1250
  Ising: E = -1.79289, c1 = 0.500, c2 = -0.1250
  vector: E = -1.76139, c1 = 0.500, c2 = -0.0417
  mixed: E = -1.76594, c1 = 0.500, c2 = -0.0625
  exact: E = -1.76556, c1 = 0.500, c2 = -0.0625
```
